# Why a Four-Terminal Cross-Strip Reading Can Inflate the Tunneling Magnetoresistance: test program

```python
"""
Crossed-strip tunnel junction with resistive electrodes.
Result under test: the four-terminal resistance R_app of an a x b junction is
  R_app = { Rb^2 lam/(b sinh(a/lam)) + Rt^2 lam/(a sinh(b/lam))
            + 2 Rb Rt lam^2/(a b) - Rb Rt (a/b + b/a)/6 } / (Rb + Rt),
with lam^2 = ra/(Rb+Rt). It lies below R_J = ra/(a b), and it inflates the
magnetoresistance ratio (R_AP - R_P)/R_P as long as R_app stays positive.
Symbols: Rb, Rt sheet resistances (ohm) of bottom strip (along x) and top strip
(along y); ra barrier resistance-area product (ohm um^2); lengths in um.
Current enters the bottom at x=0 and leaves the top at y=0; the voltage is read
between the bottom edge x=a and the top edge y=b.
The independent side is a two-layer finite-volume resistor network.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants as const


def closed_resistance(a, b, Rb, Rt, ra):
    total = Rb + Rt
    lam = np.sqrt(ra / total)
    return (Rb**2 * lam / (b * np.sinh(a / lam))
            + Rt**2 * lam / (a * np.sinh(b / lam))
            + 2 * Rb * Rt * lam**2 / (a * b)
            - Rb * Rt * (a / b + b / a) / 6) / total


def closed_tunnel_voltage(x, y, a, b, Rb, Rt, ra):
    """Local voltage across the barrier per unit current (ohm)."""
    lam = np.sqrt(ra / (Rb + Rt))
    return lam * (Rb / b * np.cosh((a - x) / lam) / np.sinh(a / lam)
                  + Rt / a * np.cosh((b - y) / lam) / np.sinh(b / lam))


def chain(n):
    """Laplacian of n nodes in a row with unit links and free ends."""
    diagonal = np.full(n, 2.0)
    diagonal[0] = diagonal[-1] = 1.0
    return sp.diags([-np.ones(n - 1), diagonal, -np.ones(n - 1)], [-1, 0, 1])


def network(a, b, Rb, Rt, ra, n, arm=0):
    """n x n junction cells; each strip has 'arm' extra cells at both ends.
    Returns [four-terminal R, barrier part of it, two-terminal R] and the map
    of barrier voltage per unit current."""
    hx, hy, m = a / n, b / n, n + 2 * arm
    bottom = (sp.kron(chain(m), sp.eye(n)) * (hy / hx / Rb)
              + sp.kron(sp.eye(m), chain(n)) * (hx / hy / Rb))
    top = (sp.kron(chain(n), sp.eye(m)) * (hy / hx / Rt)
           + sp.kron(sp.eye(n), chain(m)) * (hx / hy / Rt))
    size = m * n
    i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
    under = ((i + arm) * n + j).ravel()
    over = (size + i * m + j + arm).ravel()
    cells = np.arange(n * n)
    link = sp.csr_matrix((np.r_[np.ones(n * n), -np.ones(n * n)],
                          (np.r_[cells, cells], np.r_[under, over])),
                         shape=(n * n, 2 * size))
    g = hx * hy / ra
    matrix = (sp.block_diag([bottom, top]) + g * (link.T @ link)).tocsc()
    drive, probe = np.zeros(2 * size), np.zeros(2 * size)
    k = np.arange(n)
    drive[k] = 1 / n
    drive[size + k * m] = -1 / n
    probe[(m - 1) * n + k] = 1 / n
    probe[size + k * m + m - 1] = -1 / n
    solver = splu(matrix[:-1, :-1])          # last node is grounded
    v = np.r_[solver.solve(drive[:-1]), 0.0]
    v_rev = np.r_[solver.solve(probe[:-1]), 0.0]
    u, u_rev = link @ v, link @ v_rev
    two = drive @ v + Rb * hx / (2 * b) + Rt * hy / (2 * a)
    return np.array([probe @ v, g * (u @ u_rev), two]), u.reshape(n, n)


def extrapolated(a, b, Rb, Rt, ra, n=30, arm=0):
    coarse = network(a, b, Rb, Rt, ra, n, arm)[0]
    fine = network(a, b, Rb, Rt, ra, 2 * n, 2 * arm)[0]
    return (4 * fine - coarse) / 3, fine


# Closed formula and its derivative against the network
worst = 0.0
for case in [(200, 200, 20, 10, 4e5), (200, 200, 20, 10, 4.8e5),
             (300, 150, 8, 25, 5e5), (100, 180, 30, 3, 1e5),
             (400, 400, 20, 10, 4e5)]:
    a, b, Rb, Rt, ra = case
    scale = ra / (a * b) + Rb + Rt
    value = extrapolated(*case)[0]
    step = 1e-4
    slope = (closed_resistance(a, b, Rb, Rt, ra * (1 + step))
             - closed_resistance(a, b, Rb, Rt, ra * (1 - step))) / (2 * step)
    error = abs(value[0] - closed_resistance(*case)) / scale
    worst = max(worst, error)
    assert error < 3e-5
    assert abs(value[1] - slope) / scale < 3e-5
assert value[0] < 0                          # the 400 um case reads negative

# Local barrier voltage, cell by cell
n = 50
a, b, Rb, Rt, ra = 300., 150., 8., 25., 5e5
u_map = network(a, b, Rb, Rt, ra, n)[1]
xc, yc = np.meshgrid((np.arange(n) + .5) * a / n, (np.arange(n) + .5) * b / n,
                     indexing="ij")
u_closed = closed_tunnel_voltage(xc, yc, a, b, Rb, Rt, ra)
assert np.max(np.abs(u_map - u_closed)) / u_closed.max() < 1e-3

# Weak-electrode limit, with and without real arms (grid error is of order 1/n^2)
weak_ra = a * b * (Rb + Rt) / 1e-3
delta = (Rb * a / b + Rt * b / a) / 6
bare = network(a, b, Rb, Rt, weak_ra, 40)[0]
armed = network(a, b, Rb, Rt, weak_ra, 40, 40)[0]
weak_bare = (weak_ra / (a * b) - bare[0]) / delta
weak_armed = (weak_ra / (a * b) - armed[0]) / delta
weak_two = (bare[2] - weak_ra / (a * b)) / delta
assert abs(weak_bare - 1) < 2e-3 and abs(weak_armed - 1) < 2e-3
assert abs(weak_two - 2) < 4e-3

# Inflation and its cause in random junctions, with and without arms
rng = np.random.default_rng(7)
positive = {0: 0, 18: 0}
draws = 30
for _ in range(draws):
    a, b = 100 * 2 ** rng.uniform(-.5, .5, 2)
    Rb, Rt = 10 ** rng.uniform(0, 1.5, 2)
    ra = a * b * (Rb + Rt) / rng.uniform(.1, 8)
    for arm in positive:
        par = network(a, b, Rb, Rt, ra, 12, arm)[0]
        anti = network(a, b, Rb, Rt, 1.2 * ra, 12, arm)[0]
        assert par[0] < ra / (a * b)
        assert par[0] - par[1] < 0           # electrode part is negative
        if par[0] > 0:
            positive[arm] += 1
            assert anti[0] / par[0] - 1 > 0.2
assert min(positive.values()) > 10

# Sign change for a square junction with equal electrodes
critical = brentq(lambda q: closed_resistance(1, 1, 1, 1, q), .1, 1)
assert network(1, 1, 1, 1, 1.05 * critical, 40)[0][0] > 0
assert network(1, 1, 1, 1, .95 * critical, 40)[0][0] < 0

# Worked example: cobalt strips, rough typical values
side, rho, t_bottom, t_top = 200., 20., 10., 20.   # um, uohm cm, nm, nm
Rb, Rt = 10 * rho / t_bottom, 10 * rho / t_top
ra_p, true_ratio, current = 4e5, 0.20, 2e-4
ra_ap = ra_p * (1 + true_ratio)
RJ_p, RJ_ap = ra_p / side**2, ra_ap / side**2
R_p = closed_resistance(side, side, Rb, Rt, ra_p)
R_ap = closed_resistance(side, side, Rb, Rt, ra_ap)
ratio = R_ap / R_p - 1
delta = (Rb + Rt) / 6
first_order = (RJ_ap - RJ_p) / (RJ_p - delta)
ext_p, fine_p = extrapolated(side, side, Rb, Rt, ra_p)
ext_ap, _ = extrapolated(side, side, Rb, Rt, ra_ap)
two_ratio = ext_ap[2] / ext_p[2] - 1
assert two_ratio < true_ratio < ratio


def julliere_polarization(tmr):
    return np.sqrt(tmr / (2 + tmr))


# Real arms: 1.5 junction sides long, then 1 side long as a convergence test
arm_p, arm_fine = extrapolated(side, side, Rb, Rt, ra_p, 20, 30)
arm_ap, _ = extrapolated(side, side, Rb, Rt, ra_ap, 20, 30)
short_p, _ = extrapolated(side, side, Rb, Rt, ra_p, 20, 20)
arm_ratio = arm_ap[0] / arm_p[0] - 1
arm_shift = abs(arm_p[0] - short_p[0])
assert arm_shift < 0.01 * arm_p[0]
assert abs(arm_p[0] - arm_fine[0]) < 0.01 * arm_p[0]


def invert(reading):
    return brentq(lambda q: closed_resistance(side, side, Rb, Rt, q) - reading,
                  1e5, 2e6)


found_p, found_ap = invert(arm_p[0]), invert(arm_ap[0])
recovered = found_ap / found_p - 1
assert abs(recovered - true_ratio) < 0.25 * abs(arm_ratio - true_ratio)

# Sizes of neglected effects. The barrier height and thickness are illustrative:
# by the Simmons formula they give an RA near 9e7 ohm um^2, about 200 times ra_p,
# so the nonlinearity, thermal and field estimates are not for this junction.
height, thick = 2.0, 1.5                     # eV, nm
decay = (2 * thick * 1e-9 * np.sqrt(2 * const.m_e * const.e) / const.hbar)


def barrier_current(v):
    low, high = height - v / 2, height + v / 2
    return low * np.exp(-decay * np.sqrt(low)) - high * np.exp(-decay * np.sqrt(high))


v_max = current * closed_tunnel_voltage(0, 0, side, side, Rb, Rt, ra_p)
v_min = current * closed_tunnel_voltage(side, side, side, side, Rb, Rt, ra_p)
nonlinear = barrier_current(v_max) / v_max / (barrier_current(1e-4) / 1e-4) - 1
half_bias = 0.3                              # V, rough bias that halves the TMR
bias_loss = v_max / (2 * half_bias)
kT = const.k * 300 / const.e
energy_slope = decay / (2 * np.sqrt(height))
smear = quad(lambda z: np.exp(energy_slope * kT * z) / (4 * np.cosh(z / 2)**2),
             -60, 60, points=[0])[0]
field = v_max / (thick * 1e-7) / 1e6         # MV/cm
power = current**2 * ext_p[2]
heating = power / (2 * 1.0 * side * 1e-6)    # glass, roughly 1 W/(m K)
amr = 0.01                                   # rough, thin cobalt film
amr_ratio = closed_resistance(side, side, Rb * (1 - amr), Rt * (1 - amr),
                              ra_ap) / R_p - 1
vertical = rho * 1e-2 * (t_bottom + t_top) * 1e-3   # ohm um^2
assert max(nonlinear, bias_loss, abs(amr_ratio - ratio)) < 0.05

print(f"Strip width {side:.0f} um; film resistivity {rho:.0f} uohm cm")
print(f"Film thickness bottom, top: {t_bottom:.0f}, {t_top:.0f} nm")
print(f"Sheet resistance bottom, top: {Rb:.1f}, {Rt:.1f} ohm per square")
print(f"Barrier RA parallel, antiparallel: {ra_p:.3g}, {ra_ap:.3g} ohm um^2")
print(f"Decay length lambda (P): {np.sqrt(ra_p/(Rb+Rt)):.1f} um")
print(f"Decay length lambda (AP): {np.sqrt(ra_ap/(Rb+Rt)):.1f} um")
print(f"True resistance P, AP: {RJ_p:.3f}, {RJ_ap:.3f} ohm")
print(f"Apparent resistance P, AP: {R_p:.3f}, {R_ap:.3f} ohm")
print(f"True ratio {100*true_ratio:.1f} %; apparent ratio {100*ratio:.1f} %")
print(f"First-order offset delta: {delta:.3f} ohm")
print(f"First-order apparent ratio: {100*first_order:.1f} %")
print(f"Barrier part of apparent R (P): {ext_p[1]:.3f} ohm")
print(f"Electrode part of apparent R (P): {ext_p[0]-ext_p[1]:.3f} ohm")
print(f"Two-terminal edge R P, AP: {ext_p[2]:.3f}, {ext_ap[2]:.3f} ohm")
print(f"Two-terminal edge ratio: {100*two_ratio:.1f} %")
print(f"Julliere polarization from true ratio: {julliere_polarization(true_ratio):.3f}")
print(f"Julliere polarization from apparent ratio: {julliere_polarization(ratio):.3f}")
print("Side (um) | true R_P (ohm) | R_P app | R_AP app | R_P app*area | ratio (%)")
for s in (20., 50., 100., 200., 300., 400.):
    p = closed_resistance(s, s, Rb, Rt, ra_p)
    q = closed_resistance(s, s, Rb, Rt, ra_ap)
    note = f"{100*(q/p-1):.1f}" if p > 0 else "no meaning"
    print(f"{s:.0f} | {ra_p/s**2:.3f} | {p:.3f} | {q:.3f} | {p*s*s:.3g} ohm um^2 | {note}")
print(f"Equal square electrodes: R_app = 0 at R_J/R_sheet = {critical:.4f}")
print(f"With real arms, R P, AP: {arm_p[0]:.3f}, {arm_ap[0]:.3f} ohm")
print(f"With real arms, apparent ratio: {100*arm_ratio:.1f} %")
print(f"Shift of R_P, arms 1 to 1.5 sides long: {1e3*arm_shift:.3f} mohm")
print(f"Shift of R_P with arms, last grid to limit: {1e3*abs(arm_p[0]-arm_fine[0]):.3f} mohm")
print(f"RA recovered from arm readings P, AP: {found_p:.4g}, {found_ap:.4g} ohm um^2")
print(f"True ratio recovered from arm readings: {100*recovered:.1f} %")
print(f"Network shift of R_P, last grid to limit: {1e3*abs(ext_p[0]-fine_p[0]):.3f} mohm")
print(f"Largest scaled error, formula against network: {worst:.1e}")
print(f"Weak limit, offset/delta: bare {weak_bare:.4f}, arms {weak_armed:.4f}")
print(f"Weak limit, two-terminal excess/delta: {weak_two:.4f}")
print(f"Random junctions {draws}; positive readings: bare {positive[0]}, arms {positive[18]}")
print(f"Current {1e3*current:.1f} mA; barrier voltage (P) max, min: {1e3*v_max:.2f}, {1e3*v_min:.2f} mV")
print(f"Illustrative barrier, RA far above the example's, for conductance rise, thermal factor and field: height {height:.1f} eV, thickness {thick:.1f} nm")
print(f"Barrier conductance rise at max voltage: {100*nonlinear:.4f} %")
print(f"Relative TMR loss at max P voltage (linear fall, half at {half_bias:.1f} V): {100*bias_loss:.2f} %")
print(f"Thermal conductance factor at 300 K (absorbed in RA): {smear:.3f}")
print(f"Largest barrier field: {field:.4f} MV/cm")
print(f"Junction power {1e6*power:.2f} uW; heating on glass about {heating:.1e} K")
print(f"Apparent ratio if sheets drop {100*amr:.0f} % in AP only: {100*amr_ratio:.1f} %")
print(f"Vertical film resistance-area: {vertical:.1e} ohm um^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
Strip width 200 um; film resistivity 20 uohm cm
Film thickness bottom, top: 10, 20 nm
Sheet resistance bottom, top: 20.0, 10.0 ohm per square
Barrier RA parallel, antiparallel: 4e+05, 4.8e+05 ohm um^2
Decay length lambda (P): 115.5 um
Decay length lambda (AP): 126.5 um
True resistance P, AP: 10.000, 12.000 ohm
Apparent resistance P, AP: 5.737, 7.640 ohm
True ratio 20.0 %; apparent ratio 33.2 %
First-order offset delta: 5.000 ohm
First-order apparent ratio: 40.0 %
Barrier part of apparent R (P): 9.443 ohm
Electrode part of apparent R (P): -3.705 ohm
Two-terminal edge R P, AP: 19.133, 21.251 ohm
Two-terminal edge ratio: 11.1 %
Julliere polarization from true ratio: 0.302
Julliere polarization from apparent ratio: 0.377
Side (um) | true R_P (ohm) | R_P app | R_AP app | R_P app*area | ratio (%)
20 | 1000.000 | 995.010 | 1195.008 | 3.98e+05 ohm um^2 | 20.1
50 | 160.000 | 155.060 | 187.050 | 3.88e+05 ohm um^2 | 20.6
100 | 40.000 | 35.225 | 43.190 | 3.52e+05 ohm um^2 | 22.6
200 | 10.000 | 5.737 | 7.640 | 2.29e+05 ohm um^2 | 33.2
300 | 4.444 | 0.713 | 1.471 | 6.42e+04 ohm um^2 | 106.3
400 | 2.500 | -0.810 | -0.442 | -1.3e+05 ohm um^2 | no meaning
Equal square electrodes: R_app = 0 at R_J/R_sheet = 0.2497
With real arms, R P, AP: 5.760, 7.657 ohm
With real arms, apparent ratio: 32.9 %
Shift of R_P, arms 1 to 1.5 sides long: 0.041 mohm
Shift of R_P with arms, last grid to limit: 2.700 mohm
RA recovered from arm readings P, AP: 4.01e+05, 4.807e+05 ohm um^2
True ratio recovered from arm readings: 19.9 %
Network shift of R_P, last grid to limit: 1.208 mohm
Largest scaled error, formula against network: 1.9e-09
Weak limit, offset/delta: bare 0.9993, arms 0.9993
Weak limit, two-terminal excess/delta: 2.0006
Random junctions 30; positive readings: bare 29, arms 30
Current 0.2 mA; barrier voltage (P) max, min: 3.69, 1.27 mV
Illustrative barrier, RA far above the example's, for conductance rise, thermal factor and field: height 2.0 eV, thickness 1.5 nm
Barrier conductance rise at max voltage: 0.0016 %
Relative TMR loss at max P voltage (linear fall, half at 0.3 V): 0.61 %
Thermal conductance factor at 300 K (absorbed in RA): 1.033
Largest barrier field: 0.0246 MV/cm
Junction power 0.77 uW; heating on glass about 1.9e-03 K
Apparent ratio if sheets drop 1 % in AP only: 33.8 %
Vertical film resistance-area: 6.0e-03 ohm um^2
ALL CHECKS PASSED
```
